\paragraph{The statement and its conventions.}
Two levels are described, in the frame rotating with the drive, by
\begin{equation}\label{eq:H}
H(t)=\frac{\hbar}{2}\bigl[\delta(t)\,\sigma_z+\Omega(t)\,\sigma_x\bigr].
\end{equation}
Here $\sigma_{x,y,z}$ are the Pauli matrices, $\delta(t)$ is a smooth classical detuning and $\Omega(t)\ge0$ is the Rabi frequency, both angular. The state is prepared at $t=0$ and read at $t=T$, and there is no relaxation. In between, $n$ pulses of area $\pi$, all about $+x$, are centred on
\begin{equation}\label{eq:times}
t_j=T\sin^2\frac{j\pi}{2n+2}=\frac T2\,(1-\cos j\alpha),\qquad \alpha=\frac{\pi}{n+1},
\end{equation}
with $j=1,\dots,n$; the same formula gives $t_0=0$ and $t_{n+1}=T$. The case $n=1$ is the Hahn echo, with its pulse at $T/2$, and $n=2$ is the Carr--Purcell--Meiboom--Gill (CPMG) timing $T/4$, $3T/4$. Uhrig's result is that, for pulses of zero duration, the toggled phase vanishes for $\delta\propto t^k$, $k=0,\dots,n-1$, and the filter amplitude starts at $(\omega T)^{n+1}$. The comments below keep the area, axis and centre of each pulse and drop the assumption of zero duration.

\paragraph{On ``toggled'': where zero duration enters.}
Let $\theta(t)=\int_0^t\Omega\,dt'$ and $U_0=e^{-i\theta\sigma_x/2}$. Writing the propagator as $U=U_0\tilde U$ removes the drive and leaves $\tilde U$ to evolve under
\begin{equation}\label{eq:tog}
\tilde H=\frac{\hbar\delta}{2}\,U_0^\dagger\sigma_zU_0
=\frac{\hbar\delta}{2}\bigl[\cos\theta\,\sigma_z+\sin\theta\,\sigma_y\bigr].
\end{equation}
For pulses of zero duration, $\theta=j\pi$ between $t_j$ and $t_{j+1}$. The assumption then does two jobs. It turns $\cos\theta$ into the square wave $y(t)=(-1)^j$, and it deletes the $\sigma_y$ term, so that $\tilde H$ commutes with itself at different times. For a detuning of any size, $\tilde U(T)$ is then a rotation about $z$ through the toggled phase
\begin{equation}\label{eq:Phi}
\Phi_0=\int_0^T y(t)\,\delta(t)\,dt .
\end{equation}

\paragraph{On ``vanishes'': the sum rule behind the timings.}
For a function $p(t)$ define the alternating sum
\begin{equation}\label{eq:L}
L[p]=\frac{p(0)}{2}+\sum_{j=1}^n(-1)^jp(t_j)+\frac{(-1)^{n+1}p(T)}{2}.
\end{equation}
If $P$ is an antiderivative of $\delta$, integrating (\ref{eq:Phi}) interval by interval gives $\Phi_0=-2L[P]$. Substitute $t=T(1-\cos\vartheta)/2$, which places the pulses at $\vartheta=j\alpha$. Pairing the terms $j$ and $2n+2-j$ in the sum below shows that
\begin{equation}
L[\cos m\vartheta]=\frac12\sum_{j=0}^{2n+1}\bigl(-e^{im\alpha}\bigr)^j .
\end{equation}
The ratio of this geometric series is a $(2n+2)$th root of unity. It differs from 1 for $0\le m\le n$, where the sum is zero, and equals 1 for $m=n+1$, where $L=n+1$. A polynomial $p(t)$ of degree at most $n$ is a combination of $\cos m\vartheta$ with $m\le n$, so $L[p]=0$, or
\begin{equation}\label{eq:rule}
\sum_{j=1}^n(-1)^{j-1}p(t_j)=\frac{p(0)-(-1)^np(T)}{2}.
\end{equation}
A detuning of degree below $n$ has an antiderivative of degree at most $n$, and hence $\Phi_0=0$. For $\delta=(t/T)^n\,\delta_n$, use the fact that $(t/T)^{n+1}$ contains $\cos(n+1)\vartheta$ with the coefficient $2(-1/4)^{n+1}$. The first surviving phase is therefore $\Phi_0=(-1/4)^n\,\delta_nT$.

\paragraph{On ``starts at $(\omega T)^{n+1}$'': one power is a convention.}
Define the dimensionless filter amplitude with a factor $\omega$ in front of the integral:
\begin{equation}\label{eq:f}
f(\omega)=\omega\int_0^Ty\,e^{i\omega t}dt=2iL[e^{i\omega t}]
=\Bigl(-\frac i4\Bigr)^{n}\frac{(\omega T)^{n+1}}{n!}+\dots
\end{equation}
The last form follows by expanding the exponential, whose first $n$ terms integrate to zero. The integral itself thus starts at $\omega^n$. A detuning $a\cos(\omega t+\chi)$ produces the phase $\Phi_0=(a/\omega)\,\mathrm{Re}(e^{i\chi}f)$.

\paragraph{Giving the pulses a duration.}
Take rectangular pulses of duration $\tau$ and height $\Omega_p=\pi/\tau$ which neither overlap nor extend beyond $[0,T]$. Inside pulse $j$, with $u=t-t_j$ and $|u|\le\tau/2$, the angle is $\theta=(j-\tfrac12)\pi+\pi u/\tau$. Hence
\begin{equation}\label{eq:inside}
\cos\theta=(-1)^j\sin\frac{\pi u}{\tau},\qquad
\sin\theta=(-1)^{j-1}\cos\frac{\pi u}{\tau},
\end{equation}
whereas the square wave there is $y=(-1)^j\,\mathrm{sgn}\,u$. Outside the pulses nothing changes. Orders in $\tau$ are counted at fixed $T$, $n$ and $\delta(t)$.

\paragraph{The first job: rounding the square wave costs $\tau^2$.}
The phase about $z$ becomes $\varphi(t)=\int_0^t\delta\cos\theta\,dt'$. The difference $\cos\theta-y$ is odd in $u$, so the value $\delta(t_j)$ drops out of the integral over each pulse and the slope $\dot\delta(t_j)$ gives the leading term. With $\int|u|\,du=\tau^2/4$ and $\int u\sin(\pi u/\tau)\,du=2\tau^2/\pi^2$ over the pulse,
\begin{equation}\label{eq:long}
\varphi(T)-\Phi_0=\Bigl(\frac14-\frac{2}{\pi^2}\Bigr)\tau^2\sum_{j=1}^n(-1)^{j-1}\dot\delta(t_j)+O(\tau^4).
\end{equation}
Centring the pulses on $t_j$ has removed the term of first order in $\tau$.

\paragraph{The second job: the transverse term costs $\tau$.}
By (\ref{eq:inside}), $\sin\theta$ is even in $u$ and has the area $(-1)^{j-1}2\tau/\pi$ in pulse $j$. To treat it without requiring $\delta T$ to be small, remove the rotation about $z$ first by writing $\tilde U=e^{-i\varphi\sigma_z/2}V$. Then $V$ evolves under
\begin{equation}
H_V=\frac{\hbar\delta}{2}\,\sin\theta\,\bigl[\sin\varphi\,\sigma_x+\cos\varphi\,\sigma_y\bigr],
\end{equation}
which is zero between the pulses. The Dyson series gives
\begin{equation}\label{eq:V}
V(T)=1-\frac i2\bigl(\epsilon_x\sigma_x+\epsilon_y\sigma_y\bigr)+R,\qquad
\epsilon\equiv\epsilon_y+i\epsilon_x=\int_0^T\delta\,\sin\theta\;e^{i\varphi}\,dt .
\end{equation}
If $|\delta|\le\delta_{\max}$, the time integral of $\|H_V\|/\hbar$ is at most $A=n\delta_{\max}\tau/\pi$. The term of order $m$ in the series is then bounded by $A^m/m!$, so that $\|R\|\le e^A-1-A$, which is of order $\tau^2$.

Inside pulse $j$, the phase $\varphi$ differs from its ideal value $\varphi_j=\int_0^{t_j}y\,\delta\,dt$ by an amount of order $\delta_{\max}\tau$. Replacing $\varphi$ by $\varphi_j$ and $\delta$ by $\delta(t_j)$ therefore changes $\epsilon$ at order $\tau^2$, and the first correction to Uhrig's result is
\begin{equation}\label{eq:main}
\epsilon=\frac{2\tau}{\pi}\sum_{j=1}^n(-1)^{j-1}\,\delta(t_j)\,e^{i\varphi_j}+O(\tau^2).
\end{equation}
Its premises are $A\ll1$ and a detuning that varies slowly over one pulse. Each pulse contributes a rotation through $2\delta(t_j)/\Omega_p$ about an equatorial axis whose direction is set by the phase accumulated before it.

\paragraph{What the correction does to a coherence.}
Let $\Phi_0=0$. To first order in $\tau$, the evolution in the toggling frame is then a rotation with the vector $(\epsilon_x,\epsilon_y,0)$. A Bloch vector prepared along $x$ acquires the $z$ component $-\epsilon_y$, and one prepared along $y$ acquires the $z$ component $\epsilon_x$. The first correction is thus a tilt out of the equatorial plane. The projection on the ideal final direction falls from 1 to $1-D$, where for the two preparations
\begin{equation}\label{eq:D}
D_x=\tfrac12\epsilon_y^2+O(\tau^3),\qquad D_y=\tfrac12\epsilon_x^2+O(\tau^3).
\end{equation}

\paragraph{Weak drift: the sum rule leaves a boundary term.}
Suppose that all $|\varphi_j|\ll1$, and keep the part of (\ref{eq:main}) that is linear in $\delta$. The sum is then the left side of (\ref{eq:rule}). For a polynomial detuning of degree at most $n$,
\begin{equation}\label{eq:boundary}
\epsilon_y=\frac{\tau}{\pi}\bigl[\delta(0)-(-1)^n\delta(T)\bigr],\qquad \epsilon_x=0 .
\end{equation}
For odd $n$ a constant detuning survives. For even $n$ the constant cancels and the net drift $\delta(T)-\delta(0)$ survives. Adding two pulses removes two more powers of $t$ from $\Phi_0$ and leaves (\ref{eq:boundary}) unchanged.

In the same linear regime, the detuning $a\cos(\omega t+\chi)$ gives $\epsilon_y=(a/\omega)\,\mathrm{Re}(e^{i\chi}g)$, with a second filter amplitude
\begin{equation}\label{eq:g}
g(\omega)=\omega\int_0^T\sin\theta\;e^{i\omega t}dt
=\frac{2\omega\Omega_p\cos(\omega\tau/2)}{\Omega_p^2-\omega^2}\,S(\omega),
\end{equation}
where, by (\ref{eq:L}) and (\ref{eq:f}),
\begin{equation}
S(\omega)=\sum_{j=1}^n(-1)^{j-1}e^{i\omega t_j}=\frac{1-(-1)^ne^{i\omega T}}{2}+\frac i2\,f(\omega).
\end{equation}
For $\omega T\ll1$ this gives $g\simeq2\omega\tau/\pi$ for odd $n$ and $g\simeq-i\omega^2\tau T/\pi$ for even $n$. In both cases $g$ starts at a lower power of $\omega$ than $f$, so it dominates at sufficiently low frequency for any $\tau>0$. For even $n$ the leading terms of $|f|$ and $|g|$ are equal at
\begin{equation}\label{eq:cross}
\omega_\times T=\Bigl(\frac{4^n\,n!\,\tau}{\pi T}\Bigr)^{1/(n-1)} .
\end{equation}

\paragraph{Static offset: the phases have to be kept.}
Take $\delta=\delta_0$ constant, with $\delta_0T$ of any size. The intervals of (\ref{eq:times}) can be written as
\begin{equation}
t_j-t_{j-1}=b\,\bigl[\sin j\alpha+\sin(j-1)\alpha\bigr],\qquad b=\frac T2\tan\frac\alpha2 .
\end{equation}
Their alternating sum telescopes to $\varphi_j=(-1)^{j-1}\delta_0b\sin j\alpha$, and (\ref{eq:main}) becomes
\begin{equation}\label{eq:static}
\begin{aligned}
\epsilon_x&=\frac{2\delta_0\tau}{\pi}\sum_{j=1}^n\sin(\delta_0b\sin j\alpha),\\
\epsilon_y&=\frac{2\delta_0\tau}{\pi}\sum_{j=1}^n(-1)^{j-1}\cos(\delta_0b\sin j\alpha).
\end{aligned}
\end{equation}
For even $n$, the pulses $j$ and $n+1-j$ have the same $\sin j\alpha$ and opposite $(-1)^{j-1}$, so $\epsilon_y=0$. The error is then a rotation about the drive axis, and a coherence prepared along that axis has no loss at order $\tau^2$. For CPMG timing, $\epsilon_x=(4\delta_0\tau/\pi)\sin(\delta_0T/4)$.

Now average over a Gaussian distribution of $\delta_0$ with zero mean and standard deviation $s$, for which
\begin{equation}
\langle\delta_0^2\cos\kappa\delta_0\rangle=s^2(1-\kappa^2s^2)\,e^{-\kappa^2s^2/2}.
\end{equation}
For even $n$, the sum for $\epsilon_x$ contains $n/2$ distinct sines, each twice. Assume $\kappa s\gg1$ for every $\kappa$ that is a sum or a nonzero difference of two of the times $b\sin j\alpha$. The cross terms then average to zero and each squared sine averages to $1/2$, so the squared sum contributes $4\cdot\frac n2\cdot\frac12=n$. At leading order in $\tau$,
\begin{equation}\label{eq:ensemble}
\langle\epsilon_x^2\rangle=n\Bigl(\frac{2s\tau}{\pi}\Bigr)^2,\qquad
\langle D_y\rangle=2n\Bigl(\frac{s}{\Omega_p}\Bigr)^2 .
\end{equation}
This loss is independent of $T$ and grows in proportion to the number of pulses.

\paragraph{How large: a model of a hyperfine coherence in Pr$^{3+}$:Y$_2$SiO$_5$.}
Represent two hyperfine levels of the ion by (\ref{eq:H}), with no coupling to other levels. All parameters are assumed, and the results belong to this model. Take $n=4$, $T=10$~ms and $\tau=5\ \mu$s, so that $\Omega_p/2\pi=100$~kHz.

For an ion with no static offset, assume a linear drift $\delta=\Delta\,t/T$ with $\Delta/2\pi=10$~Hz. Ideal pulses cancel it. The largest $|\varphi_j|$ is $0.065$~rad, and the boundary term (\ref{eq:boundary}) gives $\epsilon_y=-\Delta\tau/\pi=-1.00 \times 10^{-4}$~rad. Keeping the phases in (\ref{eq:main}) gives $\epsilon_y=-9.99 \times 10^{-5}$~rad and $\epsilon_x=2.1 \times 10^{-5}$~rad. The loss for preparation along $x$ is $D_x=5.0 \times 10^{-9}$.

For a weak sinusoidal detuning of the same ion, (\ref{eq:f}) and (\ref{eq:g}), evaluated without expansion in $\omega$, give:
\begin{center}
\begin{tabular}{cccc}
\hline
$\omega/2\pi$ (Hz) & ideal $|f|$ & correction $|g|$ & $|g|/|f|$\\
\hline
$1$ & $1.59 \times 10^{-10}$ & $6.28 \times 10^{-7}$ & $3900$\\
$10$ & $1.59 \times 10^{-5}$ & $6.18 \times 10^{-5}$ & $3.9$\\
$50$ & $0.0449$ & $9.78 \times 10^{-4}$ & $0.022$\\
\hline
\end{tabular}
\end{center}
The two amplitudes are equal at $15.6$~Hz, against $15.8$~Hz from the estimate (\ref{eq:cross}). Below this frequency the response set by the pulse duration, which starts at $\omega^2$, exceeds the ideal fifth-power response, although $\tau/T$ is as small as $5.0 \times 10^{-4}$.

For the ensemble, assume static offsets with $s/2\pi=5$~kHz. An ion at $\delta_0=s$ has $A=0.20$, and (\ref{eq:static}) gives $\epsilon_x=-0.395$~rad, hence $D_y=0.0781$. For this ion the propagator is also the product of nine exponentials of (\ref{eq:H}), five free and four driven. Multiplying them without expansion in $\tau$ gives $D_y=0.0770$ and $D_x=1.4 \times 10^{-5}$, which confirms both the size of the correction and its dependence on the direction of preparation.

The smallest $\kappa s$ in the ensemble average is $18.5$, so (\ref{eq:ensemble}) applies. It gives a root-mean-square tilt of $0.20$~rad and a mean loss $\langle D_y\rangle=2.0\,\%$ for a coherence prepared perpendicular to the drive axis. This tilt is $2000$ times the one that the linear drift gives to a coherence prepared along $x$ in an ion with no static offset. With each source taken at the preparation it affects more, the static spread, which pulses of zero duration refocus completely, is thus the larger source of finite-duration error in this model.